**Linear combination of bulk bands for a CdTe quantum well**

The program builds the Hamiltonian of a (001) well between bulk Bloch states |n,k_j> from the layer transform W and the cell-periodic field U_d, both made by FFT. Here N is the number of layers, w_l the barrier occupation of layer l, and level 4N+1 the lowest electron state. It asserts that the FFT elements agree with real-space quadrature over explicit atoms, and that the full basis reproduces direct plane-wave diagonalization for a six-layer cell. It also asserts that the error is non-negative and monotone when all valence states are kept, and that it becomes negative when they are dropped and the conduction set is complete. The partitioning estimate and the Kato-Temple bound are tested for 12 bands. The output shows errors from 21.6 meV (5 bands) to 1.7 meV (24 bands), and 0.009 meV with eight bands from each material. Without valence bands the error ends at −1.8 meV.

## Numerical verification

```python
"""Linear combination of bulk bands (LCBB) for a (001) quantum well.

Result under test: between bulk Bloch states |n,k_j>, k_j=(j+shift)*b3/N,
  H = bulk energy + W(j-i) * <u_nj| U_(j-i) |u_n'i>_cell,
W = FFT of the layer occupation w_l divided by N, U_d = cell-periodic field
made by one FFT from the substitution potential. The full basis reproduces
the supercell plane-wave levels; truncated bases that keep all 4N valence
states bound the electron level (number 4N+1) from above.
Symbols: a lattice constant; wave vectors q in units 2*pi/a; positions in
units a; energies in eV; w_l = 1 barrier cation, 0 host cation in layer l.
Spinless local pseudopotential, cation at the origin, anion at a(1,1,1)/4.
"""
import numpy as np
import scipy.constants as sc
from scipy.linalg import eigh, eigvalsh, block_diag, solve, qr

a_nm = 0.648
KIN = sc.hbar**2 * (2*np.pi/(a_nm*1e-9))**2 / (2*sc.m_e) / sc.e
RY = sc.value('Rydberg constant times hc in eV')
CUT = 52.0                      # plane-wave kinetic cutoff, eV
M = 16                          # unit-cell FFT points per direction
CELL = 0.5*np.array([[1, 1, 0], [1, -1, 0], [1, 0, 1]])
RECIP = np.linalg.inv(CELL).T   # rows b1, b2, b3

# rounded customary local form factors for CdTe, rydberg, by |G|^2
SYM = np.zeros(13)
ANTI = np.zeros(13)
SYM[[3, 8, 11]] = [-0.20, 0.00, 0.04]
ANTI[[3, 4, 11]] = [0.15, 0.09, 0.04]

# substitution potential: two Gaussians, amplitudes solved below
WIDTH2 = np.array([5.0, 1.0])
amplitude = np.array([1.0, 0.0])

r5 = np.arange(-5, 6)
INDEX = np.array(np.meshgrid(r5, r5, r5, indexing='ij')).reshape(3, -1).T
f16 = np.rint(np.fft.fftfreq(M)*M).astype(int)
GRID_G = np.stack(np.meshgrid(f16, f16, f16, indexing='ij'), -1) @ RECIP


def substitution(q2):
    """Fourier coefficient (cell average) of barrier minus host cation."""
    return 0.5*sum(A*np.exp(-q2/w) for A, w in zip(amplitude, WIDTH2))


def host_potential(G):
    g2 = np.minimum(np.rint((G**2).sum(-1)).astype(int), 12)
    phase = np.exp(-0.5j*np.pi*G.sum(-1))
    return 0.5*RY*((SYM+ANTI)[g2] + (SYM-ANTI)[g2]*phase)


def bulk(kappa, cut=CUT, barrier=0.0):
    """Bulk states at kappa*b3: indices, wave vectors, host H, E, vectors."""
    q = INDEX @ RECIP + kappa*RECIP[2]
    keep = KIN*(q**2).sum(1) < cut
    q = q[keep]
    d = q[:, None] - q[None]
    host = host_potential(d) + np.diag(KIN*(q**2).sum(1))
    e, c = eigh(host + barrier*substitution((d**2).sum(-1)))
    return INDEX[keep], q, host, e, c


def lcbb(states, vectors, occupation):
    """LCBB Hamiltonian by FFT; vectors[j] holds orthonormal columns."""
    N = len(occupation)
    W = np.fft.fft(occupation)/N
    u = []
    for s, c in zip(states, vectors):
        g = np.zeros((c.shape[1], M, M, M), complex)
        m = s[0] % M
        g[:, m[:, 0], m[:, 1], m[:, 2]] = c.T
        u.append(np.fft.ifftn(g, axes=(1, 2, 3)).reshape(len(g), -1)*M**3)
    field = {}
    for d in range(-N+1, N):
        q2 = ((GRID_G + d/N*RECIP[2])**2).sum(-1)
        field[d] = np.fft.ifftn(substitution(q2)).ravel()*M**3
    rows = []
    for j in range(N):
        row = []
        for i in range(N):
            left = u[j].conj()*field[j-i]
            b = W[(j-i) % N]*(left @ u[i].T)/M**3
            if i == j:
                b = b + vectors[j].conj().T @ states[j][2] @ vectors[j]
            row.append(b)
        rows.append(row)
    return np.block(rows)


def direct(states, occupation):
    """Supercell plane-wave Hamiltonian with an explicit lattice sum."""
    N = len(occupation)
    q = np.concatenate([s[1] for s in states])
    x = q @ CELL[2]
    S = np.zeros((len(q), len(q)), complex)
    for l, w in enumerate(occupation):
        p = np.exp(-2j*np.pi*l*x)
        S += w*np.outer(p, p.conj())/N
    q2 = sum((q[:, None, i] - q[None, :, i])**2 for i in range(3))
    return S*substitution(q2) + block_diag(*[s[2] for s in states])


def supercell_states(N, shift=0.0, cut=CUT, barrier=0.0):
    return [bulk((j+shift)/N, cut, barrier) for j in range(-N//2, N//2)]


# ---- solve the two amplitudes for the wanted band offsets ----
gap_gain, conduction_share = 0.40, 0.70
host_edge = bulk(0.0)[3][3:5]
valence_target = -(1-conduction_share)*gap_gain
for _ in range(60):
    dv, dc = bulk(0.0, barrier=1.0)[3][3:5] - host_edge
    amplitude = np.array([amplitude[0]*gap_gain/(dc-dv),
                          amplitude[1] - 2*(dv-valence_target)])
barrier_edge = bulk(0.0, barrier=1.0)[3][3:5]
dv, dc = barrier_edge - host_edge
assert abs(dc-dv-gap_gain) < 1e-5 and abs(dv-valence_target) < 1e-5

# ---- small supercell: quadrature and completeness ----
n = 6
occ6 = np.array([1, 0, 0, 0.5, 1, 0.0])
st6 = supercell_states(n)
H6 = lcbb(st6, [s[4] for s in st6], occ6)
full_diff = np.abs(eigvalsh(H6) - eigvalsh(direct(st6, occ6))).max()
assert full_diff < 1e-8

f = np.arange(M)/M
F = np.array(np.meshgrid(f, f, np.arange(n*M)/M, indexing='ij'))
F = F.reshape(3, -1)
pot = np.zeros(F.shape[1])
for l in range(-9, n+9):        # explicit atoms, all in-plane images
    h = F[2] - l
    g1, g2 = F[0] + h/2, F[1] + h/2
    g1, g2 = g1 - np.rint(g1), g2 - np.rint(g2)
    for A, w2 in zip(amplitude, WIDTH2):
        c = np.pi**2*w2
        s1 = sum(np.exp(-c/2*(g1+t)**2) for t in range(-6, 7))
        s2 = sum(np.exp(-c/2*(g2+t)**2) for t in range(-6, 7))
        peak = 0.25*0.5*A*(np.pi*w2)**1.5
        pot += occ6[l % n]*peak*s1*s2*np.exp(-c/4*h**2)
points = F.T @ CELL
ja, jb = 4, 1
wave = [np.exp(2j*np.pi*points @ st6[j][1].T) @ st6[j][4][:, :8]
        for j in (ja, jb)]
quad = wave[0].conj().T @ (pot[:, None]*wave[1])/len(pot)
start = np.cumsum([0] + [len(s[3]) for s in st6])
fft_block = H6[start[ja]:start[ja]+8, start[jb]:start[jb]+8]
quad_diff = np.abs(quad - fft_block).max()
assert np.abs(quad).max() > 1e-3 and quad_diff < 1e-7

# ---- the quantum well ----
N, well = 16, 8
occ = np.ones(N)
occ[4:4+well] = 0
st = supercell_states(N)
H = direct(st, occ)
levels, phi = eigh(H, subset_by_index=[4*N-1, 4*N+1])
E_exact, E_next = levels[1], levels[2]
assert host_edge[1] < E_exact < barrier_edge[1]

V = block_diag(*[s[4] for s in st])
band = np.concatenate([np.arange(len(s[3])) for s in st])
jlab = np.concatenate([np.full(len(s[3]), j-N//2)
                       for j, s in enumerate(st)])
HB = V.conj().T @ H @ V
HB = 0.5*(HB + HB.conj().T)

nmax = 24
HL = lcbb(st, [s[4][:, :nmax] for s in st], occ)
low = np.flatnonzero(band < nmax)
matrix_diff = np.abs(HL - HB[np.ix_(low, low)]).max()
assert matrix_diff < 1e-8
bL, jL = band[low], jlab[low]


def ritz(mask, number):
    i = np.flatnonzero(mask)
    return eigvalsh(HL[np.ix_(i, i)], subset_by_index=[number, number])[0]


band_counts = [5, 6, 8, 12, 16, 24]
err_band = np.array([ritz(bL < b, 4*N) for b in band_counts]) - E_exact
assert np.all(err_band > -1e-8) and np.all(np.diff(err_band) < 1e-8)
assert err_band[-1] < 0.5*err_band[0]

windows = [1, 2, 3, 4, 6, 8]
err_k = np.array([ritz((bL < 4) | (abs(jL) <= J), 4*N)
                  for J in windows]) - E_exact
assert np.all(err_k > -1e-8) and np.all(np.diff(err_k) < 1e-8)

# conduction bands only: the bound is lost
c_counts = [5, 8, 24]
err_c = [ritz((bL >= 4) & (bL < b), 0) - E_exact for b in c_counts]
ic = np.flatnonzero(band >= 4)
err_c_all = eigvalsh(HB[np.ix_(ic, ic)], subset_by_index=[0, 0])[0] - E_exact
assert err_c_all < -1e-6

# error estimate and rigorous bound for a truncated basis
kept_bands = 12
r, o = np.flatnonzero(band < kept_bands), np.flatnonzero(band >= kept_bands)
th, y = eigh(HB[np.ix_(r, r)], subset_by_index=[4*N, 4*N])
th, y = th[0], y[:, 0]
v = HB[np.ix_(o, r)] @ y
Hoo = HB[np.ix_(o, o)] - th*np.eye(len(o))
estimate = np.vdot(v, solve(Hoo, v)).real
actual = th - E_exact
residual = np.linalg.norm(v)
assert th < E_next
temple = residual**2/(E_next - th)
assert actual <= temple
assert abs(estimate/actual - 1) < 0.2
coef = V.conj().T @ phi[:, 1]
missing = 1 - abs(np.vdot(y, coef[r]))**2
weight = np.abs(coef)**2

# bulk states of both materials in the basis
half = 8
sb = supercell_states(N, barrier=1.0)
mixed = [qr(np.hstack([s[4][:, :half], t[4][:, :half]]), mode='economic')[0]
         for s, t in zip(st, sb)]
err_mixed = eigvalsh(lcbb(st, mixed, occ),
                     subset_by_index=[4*N, 4*N])[0] - E_exact
assert -1e-8 < err_mixed < err_band[band_counts.index(half)] + 1e-8


# ---- size of neglected effects ----
def production(occupation, shift=0.0, cut=CUT, nb=16):
    s = supercell_states(N, shift, cut)
    h = lcbb(s, [x[4][:, :nb] for x in s], occupation)
    return eigvalsh(h, subset_by_index=[4*N, 4*N])[0]


E16 = production(occ)
miniband = production(occ, shift=0.5) - E16
occ_mix = occ.copy()
occ_mix[[3, 4+well]] = 0.75
occ_mix[[4, 3+well]] = 0.25
mixing = production(occ_mix) - E16
big_cut = 80.0
edge_big = bulk(0.0, big_cut)[3][3:5]
conf16 = E16 - host_edge[1]
conf_shift = production(occ, cut=big_cut) - edge_big[1] - conf16
gap = host_edge[1] - host_edge[0]
gap_shift = edge_big[1] - edge_big[0] - gap
kz = 0.01*RECIP[2, 2]
mass = KIN*kz**2/(bulk(0.01)[3][4] - host_edge[1])
so = 0.9                        # rough spin-orbit splitting, eV
Ep = (1/mass - 1)*gap
gso = gap - so/3
mass_so = 1/(1 + Ep/3*(2/gso + 1/(gso+so)))
deform, volume = 4.0, 0.01      # rough deformation potential and strain
T = 300.0
kT = sc.k*T/sc.e

print(f"lattice constant (rough CdTe) {a_nm:.3f} nm")
print(f"kinetic unit hbar^2(2pi/a)^2/2m {KIN:.4f} eV; cutoff {CUT:.0f} eV")
print(f"layers N {N}, well layers {well}, layer {a_nm/2:.3f} nm")
print(f"well width {well*a_nm/2:.3f} nm, period {N*a_nm/2:.3f} nm")
print(f"form factors S(3,8,11) {SYM[[3, 8, 11]]} Ry")
print(f"form factors A(3,4,11) {ANTI[[3, 4, 11]]} Ry")
print(f"Gaussian width^2 {WIDTH2} (2pi/a)^2")
print(f"Gaussian amplitudes {amplitude[0]:.4f}, {amplitude[1]:.4f} eV")
print(f"host valence, conduction edge {host_edge[0]:.4f}, "
      f"{host_edge[1]:.4f} eV")
print(f"host gap {gap:.4f} eV; electron mass {mass:.4f} m_e")
print(f"barrier offsets: valence {dv:.4f}, conduction {dc:.4f} eV")
print(f"FFT minus quadrature, max {quad_diff:.1e} eV")
print(f"full LCBB minus direct, N=6, max {full_diff:.1e} eV")
print(f"FFT matrix minus projected matrix, max {matrix_diff:.1e} eV")
print(f"supercell plane waves {len(band)}; unit-cell FFT grid {M}^3")
print(f"direct levels: top valence {levels[0]:.4f} eV")
print(f"  electron 1 {E_exact:.4f} eV, electron 2 {E_next:.4f} eV")
print(f"electron 1 above host edge {1e3*(E_exact-host_edge[1]):.2f} meV")
for b, e in zip(band_counts, err_band):
    print(f"bands {b:2d}, functions {b*N:3d}: error {1e3*e:.3f} meV")
print(f"{half} host + {half} barrier bands, {2*half*N} functions: "
      f"error {1e3*err_mixed:.3f} meV")
for J, e in zip(windows, err_k):
    print(f"24 bands, conduction |j|<={J}: error {1e3*e:.3f} meV")
for b, e in zip(c_counts, err_c):
    print(f"no valence, bands 5 to {b}: error {1e3*e:.3f} meV")
print(f"no valence, all conduction: error {1e3*err_c_all:.3f} meV")
print(f"{kept_bands} bands: error {1e3*actual:.3f} meV, "
      f"partition estimate {1e3*estimate:.3f} meV")
print(f"  residual {1e3*residual:.2f} meV, "
      f"Kato-Temple bound {1e3*temple:.2f} meV")
print(f"  missing weight of the state {missing:.3e}")
print(f"weight in lowest conduction band {weight[band == 4].sum():.5f}")
print(f"  of this at |j|<=2 "
      f"{weight[(band == 4) & (abs(jlab) <= 2)].sum():.5f}")
print(f"weight in valence bands {weight[band < 4].sum():.3e}")
print(f"tunnelling: zone-edge minus zone-centre {1e3*miniband:.2f} meV")
print(f"interface mixing 25 %: shift {1e3*mixing:.2f} meV")
print(f"cutoff {big_cut:.0f} eV: gap shift {1e3*gap_shift:.1f} meV, "
      f"confinement shift {1e3*conf_shift:.2f} meV")
print(f"spin-orbit (rough {so} eV): valence rise {1e3*so/3:.0f} meV, "
      f"mass {mass_so:.4f} m_e")
print(f"strain (rough {deform} eV x {volume}): {1e3*deform*volume:.0f} meV")
print(f"kT at {T:.0f} K {1e3*kT:.2f} meV; Boltzmann factor of level 2 "
      f"{np.exp(-(E_next-E_exact)/kT):.2e}")
print("success")
```

Running it gives:

```
lattice constant (rough CdTe) 0.648 nm
kinetic unit hbar^2(2pi/a)^2/2m 3.5821 eV; cutoff 52 eV
layers N 16, well layers 8, layer 0.324 nm
well width 2.592 nm, period 5.184 nm
form factors S(3,8,11) [-0.2   0.    0.04] Ry
form factors A(3,4,11) [0.15 0.09 0.04] Ry
Gaussian width^2 [5. 1.] (2pi/a)^2
Gaussian amplitudes 1.2149, -0.8066 eV
host valence, conduction edge 4.0282, 5.9072 eV
host gap 1.8790 eV; electron mass 0.1763 m_e
barrier offsets: valence -0.1200, conduction 0.2800 eV
FFT minus quadrature, max 1.9e-16 eV
full LCBB minus direct, N=6, max 3.1e-13 eV
FFT matrix minus projected matrix, max 2.1e-14 eV
supercell plane waves 937; unit-cell FFT grid 16^3
direct levels: top valence 4.0092 eV
  electron 1 6.0010 eV, electron 2 6.2934 eV
electron 1 above host edge 93.78 meV
bands  5, functions  80: error 21.557 meV
bands  6, functions  96: error 17.235 meV
bands  8, functions 128: error 17.025 meV
bands 12, functions 192: error 7.669 meV
bands 16, functions 256: error 2.240 meV
bands 24, functions 384: error 1.722 meV
8 host + 8 barrier bands, 256 functions: error 0.009 meV
24 bands, conduction |j|<=1: error 8.904 meV
24 bands, conduction |j|<=2: error 7.302 meV
24 bands, conduction |j|<=3: error 4.368 meV
24 bands, conduction |j|<=4: error 4.247 meV
24 bands, conduction |j|<=6: error 2.848 meV
24 bands, conduction |j|<=8: error 1.722 meV
no valence, bands 5 to 5: error 19.278 meV
no valence, bands 5 to 8: error 15.066 meV
no valence, bands 5 to 24: error -0.054 meV
no valence, all conduction: error -1.754 meV
12 bands: error 7.669 meV, partition estimate 7.109 meV
  residual 411.92 meV, Kato-Temple bound 595.93 meV
  missing weight of the state 1.779e-03
weight in lowest conduction band 0.99691
  of this at |j|<=2 0.99657
weight in valence bands 4.334e-04
tunnelling: zone-edge minus zone-centre 19.38 meV
interface mixing 25 %: shift 7.23 meV
cutoff 80 eV: gap shift 17.7 meV, confinement shift -0.92 meV
spin-orbit (rough 0.9 eV): valence rise 300 meV, mass 0.1699 m_e
strain (rough 4.0 eV x 0.01): 40 meV
kT at 300 K 25.85 meV; Boltzmann factor of level 2 1.22e-05
success
```
